\section*{Tail extrapolation underestimates modified-layer removal in atomic layer etching}

In the ion step of atomic layer etching, ions remove a chemically modified surface layer and then slowly sputter the substrate that has been uncovered. The removed depth $h(t)$ therefore rises quickly at first and ends in a straight tail. If the modified layer shields the substrate beneath it, the tail extrapolated to $t=0$ has the intercept
\begin{equation}
A=h_m-r_s\int_0^\infty\theta(t)\,dt
 =h_m\left(1-\frac{Y_s}{Y_m}\right),
\label{eq:main}
\end{equation}
which is smaller than the modified-layer removal $h_m$ whenever $Y_s>0$. Here $\theta(t)$ is the fraction of the area still covered by modified material, $r_s$ is the sputtering rate of bare substrate, and $Y_m$ and $Y_s$ are the sputtering yields of covered and bare area. For an ion flux that is steady and uniform over the surface, the first form holds for any course of $\theta(t)$ with a finite integral; the second also needs a yield that is uniform through the modified layer.

All depths are equivalent depths of unmodified solid: the number of substrate atoms removed per area, divided by their density $n$ in that solid. Swelling of the layer by the added reactant thus does not enter. For a compound, one element is counted and the others are assumed to leave in proportion. The yields are counted atoms per ion, averaged over the ion energies. With a steady ion flux $\Gamma$, the rates on covered and bare area are
\begin{equation}
R_m=\frac{Y_m\Gamma}{n},\qquad r_s=\frac{Y_s\Gamma}{n}.
\label{eq:rates}
\end{equation}
The ion step starts with full coverage, $\theta(0)=1$, and no modified layer forms during it. If $h(t)$ is obtained by repeating whole cycles with different ion times, each dose must restore the same full layer, and any depth etched during the dose must first be subtracted.

An area element loses material at the rate $R_m$ while it is covered and $r_s$ once it is bare. Averaging over the surface gives
\begin{equation}
\frac{dh}{dt}=R_m\theta+r_s(1-\theta).
\label{eq:balance}
\end{equation}
The first term is the removal of modified material. Since that material has total depth $h_m$ and is eventually all removed,
\begin{equation}
R_m\int_0^\infty\theta\,dt=h_m,
\qquad
t_c\equiv\int_0^\infty\theta\,dt=\frac{h_m}{R_m}.
\label{eq:tc}
\end{equation}
Integrating \eqref{eq:balance} from $h(0)=0$ and collecting the terms in $\theta$,
\begin{equation}
h(t)=r_st+(R_m-r_s)\int_0^t\theta(t')\,dt'.
\label{eq:ht}
\end{equation}
At late times the integral tends to $t_c$, so that
\begin{equation}
h(t)\to r_st+R_mt_c-r_st_c=h_m+r_s(t-t_c).
\label{eq:tail}
\end{equation}
Setting $t=0$ in this line gives $A=h_m-r_st_c$, and $r_st_c=h_mr_s/R_m=h_mY_s/Y_m$ gives \eqref{eq:main}.

The time $t_c$ is the mean time for which a surface element stays covered. Substrate sputtering starts late by $t_c$ on average, whereas extrapolation to zero charges it from the first ion onward. The excess charge is $r_st_c$. Read at $t=t_c$ instead, the tail line gives $h_m$. This refers to the extrapolated line, not to the measured curve at that time, which may still be below the line.

The independence from removal kinetics can be seen in two opposite cases. If the layer recedes as a sharp front, then $\theta=1$ up to $t_c$ and $\theta=0$ afterwards. The depth is $R_mt$ up to $t_c$ and $h_m+r_s(t-t_c)$ after it, with the intercept \eqref{eq:main}. If instead one successful impact removes the whole layer from a site, the sites are lost at random:
\begin{equation}
\frac{d\theta}{dt}=-k\theta,\qquad \theta=e^{-kt},\qquad
k=\frac{R_m}{h_m}=\frac1{t_c}.
\label{eq:first}
\end{equation}
The value of $k$ follows because the removal rate of modified material is both $h_mk\theta$ and $R_m\theta$. Now $\int_0^t\theta\,dt'=(1-e^{-kt})/k$, and $(R_m-r_s)/k=h_m-r_st_c=A$. Equation \eqref{eq:ht} becomes
\begin{equation}
h(t)=A\left(1-e^{-kt}\right)+r_st.
\label{eq:curve}
\end{equation}
The two curves approach the tail differently but share its position.

For a graded layer, let the local rate at equivalent depth $z$ be $R(z)=Y(z)\Gamma/n$. If $T$ is the time at which a given element becomes bare, $\theta(t)$ is the probability that $T>t$, and its time integral is the mean of $T$. Each slice $dz$ contributes a mean time $dz/R(z)$, hence
\begin{equation}
t_c=\int_0^{h_m}\frac{dz}{R(z)},\qquad
A=\int_0^{h_m}\left[1-\frac{Y_s}{Y(z)}\right]dz.
\label{eq:graded}
\end{equation}
The slowest parts of the layer carry the largest weight in the bias. The intercept can even be negative: a uniform layer with $R_m=r_s/2$ has $A=-h_m$. The tail is still a valid line, but its intercept is then plainly no removed depth.

A lateral variation of the flux leaves $A$ unchanged, because $R$ and $r_s$ scale together at every point. The tail must be taken after the region of weakest flux has cleared. A variation in time is handled by plotting depth against ion fluence, provided that the yields stay constant and no modified layer re-forms. If time is used and the flux turns on as $\Gamma(1-e^{-t/t_r})$, the late fluence is $\Gamma(t-t_r)$, and the intercept against time is lower by a further $r_st_r$.

As an example, take gallium oxide, Ga$_2$O$_3$, modified by a chlorine-containing plasma and bombarded by low-energy argon ions. The following inputs are rough values chosen for this regime, not a fit to one reactor: $h_m=0.50$ nm, $\Gamma=1.0\times10^{15}$ cm$^{-2}$ s$^{-1}$, $Y_m=0.15$ and $Y_s=0.02$ Ga atoms per ion. A mass density of 5.9 g/cm$^3$, a molar mass of 187.44 g/mol and two Ga atoms per formula unit give $n=3.79\times10^{22}$ cm$^{-3}$. Then
\begin{align}
R_m&=\frac{0.15\times10^{15}}{3.79\times10^{22}}\ \mathrm{cm/s}
 =0.0396\ \mathrm{nm/s},\\
r_s&=\frac{0.02}{0.15}\,R_m=0.00528\ \mathrm{nm/s},\\
t_c&=\frac{0.50\ \mathrm{nm}}{0.0396\ \mathrm{nm/s}}=12.6\ \mathrm{s},\\
A&=0.50\left(1-\frac{0.02}{0.15}\right)\mathrm{nm}=0.433\ \mathrm{nm}.
\end{align}
The underestimate is 0.067 nm per cycle, or 13\% of $h_m$. It can be less than an atomic spacing because it is an area average. It repeats in every cycle, so measuring the total depth of many cycles reduces the random error but not this bias.

For single-impact removal, \eqref{eq:curve} gives a total depth of 0.746 nm after 60 s. The part from bare substrate is
\begin{equation}
r_s\int_0^t(1-\theta)\,dt'
=r_s\left[t-\frac{1-e^{-kt}}{k}\right]=0.250\ \mathrm{nm},
\end{equation}
which leaves 0.496 nm of modified material. Subtracting $r_st=0.317$ nm instead would leave $A(1-e^{-kt})=0.430$ nm, calculated before rounding. The missing depth has been assigned to substrate sputtering that could not occur while the surface was covered.

For the graded case, divide the same 0.50 nm into four equal parts with yields 0.25, 0.15, 0.10 and 0.05 from top to bottom. The sum corresponding to \eqref{eq:graded} is
\begin{equation}
A=0.125\,(0.920+0.867+0.800+0.600)\ \mathrm{nm}=0.398\ \mathrm{nm}.
\end{equation}
The cover time rises to 19.3 s and the bias to 0.102 nm, although the top part sputters faster than the uniform layer did.

Measurements end at a finite time, and this adds a second error. For single-impact removal the slope is $h'(t)=r_s+Ake^{-kt}$. The tangent drawn at time $t$ meets the depth axis at
\begin{align}
h-th'
&=A(1-e^{-kt})+r_st-r_st-Akt\,e^{-kt}\nonumber\\
&=A\left[1-(1+kt)e^{-kt}\right].
\label{eq:tangent}
\end{align}
Because $e^{kt}>1+kt$ for $t>0$, the bracket lies between zero and one. When $Y_m>Y_s$, so that $A>0$, the tangent therefore reads below $A$. At 30 s it gives 0.297 nm, far below the asymptotic 0.433 nm.

A least-squares line behaves in the same way. Its intercept is linear in the data, so for \eqref{eq:curve} it equals $A(1-a)$, where $a$ is the intercept of the line fitted to $e^{-kt}$ at the same times. That line has a negative slope, since the exponential falls with time, and a positive mean value at a positive mean time. Hence $a>0$, and the fitted intercept is below $A$ if $A>0$. With \eqref{eq:curve} sampled every second and all points weighted equally, the window from 30 to 60 s gives 0.367 nm and a slope of 0.0064 nm/s. The window from 60 to 120 s gives 0.428 nm and 0.0053 nm/s. Waiting longer removes this second error, but the intercept then converges to 0.433 nm and not to 0.50 nm.

For a uniform layer with $A>0$, the time curve does not by itself reveal the shielding. (A graded layer with one part slower than the substrate can have $A>0$ and a slope that dips below $r_s$, which does reveal it.) Suppose that substrate were lost at the full rate $r_s$ everywhere from the start, together with a modified layer of depth $H$ that decays at the rate $k$. Then
\begin{equation}
h(t)=H\left(1-e^{-kt}\right)+r_st,
\label{eq:unshielded}
\end{equation}
which is the same function as \eqref{eq:curve} with $H=A$. A perfect fit to the example curve would thus report a layer of 0.433 nm under this model and 0.50 nm under the shielded one. The choice needs separate knowledge, such as an independent measurement of the layer's equivalent depth. That comparison assumes that the whole layer leaves. If ions also strip the reactant without removing counted atoms, at a rate $k_d$ in the single-impact case, then $\theta=e^{-(k+k_d)t}$ and $h_m$ in \eqref{eq:main} must be read as the depth removed while the area is covered, $R_m/(k+k_d)$. For $k_d=k/2$ this is 0.33 nm of the 0.50 nm layer.

If shielding and a uniform yield are accepted, the correction follows from two slopes. Equation \eqref{eq:balance} gives the initial slope $S_0=R_m$, because $\theta(0)=1$, and the tail slope $S_\infty=r_s$. Therefore
\begin{equation}
h_m=\frac{A}{1-S_\infty/S_0}
=\frac{0.433\ \mathrm{nm}}{1-0.00528/0.0396}=0.50\ \mathrm{nm}.
\label{eq:recover}
\end{equation}
This does not require single-impact kinetics, but it does require a uniform yield. For the graded layer above, whose top part has the yield 0.25, the formula returns $0.398/(1-0.02/0.25)=0.433$ nm instead of 0.50 nm. Applied to a process that follows \eqref{eq:unshielded}, however, it would overcorrect. There $S_0=Hk+r_s$ and $A=H$, so the formula returns $H(Hk+r_s)/(Hk)=H+r_s/k$ instead of $H$.

Partial shielding lies between these descriptions. Let substrate atoms also escape from under the cover at a rate $fr_s$, with $0\le f\le1$. The balance gains a term $fr_s\theta$, whose time integral is $fr_st_c$, and
\begin{equation}
A_f=h_m-(1-f)r_st_c.
\label{eq:leak}
\end{equation}
The underestimate shrinks in proportion to $1-f$ and vanishes at $f=1$. An assumed leakage of $f=0.2$ moves the example's intercept from 0.433 to 0.447 nm.

The definition of the modified layer matters as well. Ions may drive reactant into the substrate and leave, beneath the nominal layer, a mixed region of equivalent depth $d$ and yield $Y_x>Y_s$. By \eqref{eq:graded} the intercept is
\begin{equation}
A_x=h_m\left(1-\frac{Y_s}{Y_m}\right)
+d\left(1-\frac{Y_s}{Y_x}\right).
\label{eq:mixed}
\end{equation}
It is still below the whole modified depth $h_m+d$. Compared with the nominal depth $h_m$ alone, the bias disappears when
\begin{equation}
d=\frac{h_mY_s/Y_m}{1-Y_s/Y_x},
\end{equation}
and reverses for larger $d$. With $Y_x=0.04$ this depth is $0.0667/0.5=0.133$ nm. The statement that the tail underestimates the removal therefore requires mixed material to be counted as modified, or to be thin enough. For $d=0.05$ nm the intercept is 0.458 nm. If the leakage $f=0.2$ acts throughout the time that either layer is present, the two effects together give 0.477 nm, still below the nominal 0.50 nm.

Residual reactant acts in the other direction. Let bare area regain a full modified layer at the rate $c$, and let removal be of the single-impact kind. Then
\begin{align}
\frac{d\theta}{dt}&=-k\theta+c(1-\theta),\\
\theta&=\frac{c}{k+c}+\frac{k}{k+c}\,e^{-(k+c)t}.
\end{align}
The constant part of $\theta$ changes the tail slope to $r_s+(R_m-r_s)c/(k+c)$. The decaying part has the time integral $k/(k+c)^2$, so the intercept is
\begin{equation}
A_c=\frac{(R_m-r_s)k}{(k+c)^2}=\frac{A}{(1+c/k)^2},
\label{eq:reform}
\end{equation}
where $(R_m-r_s)/k=A$ was used. The integral of $\theta$ itself now diverges, which is why \eqref{eq:main} does not apply.

To size this effect, take residual Cl$_2$ at a pressure $p=10^{-8}$ Torr and $T_g=300$ K. Its impingement flux is $J=p/\sqrt{2\pi Mk_BT_g}=2.41\times10^{12}$ cm$^{-2}$ s$^{-1}$, where $M$ is the molecular mass and $k_B$ the Boltzmann constant. Assume that every Cl atom sticks and that one Cl per Ga restores the layer. Then $c=2J/(nh_m)=2.5\times10^{-3}$ s$^{-1}$ and $c/k=0.032$. The intercept falls to 0.407 nm and the tail slope rises to 0.0063 nm/s, about 20\% above the bare rate. Full sticking makes this a high estimate for the stated pressure and stoichiometry; $c$ grows in proportion to the pressure. At $10^{-7}$ Torr the same assumptions give $c/k=0.32$ and an intercept of only 0.248 nm, so with full sticking the effect is small only in a well-purged chamber. A sticking probability of 0.1 at this pressure gives the same $c$, and the same 0.407 nm, as full sticking at $10^{-8}$ Torr. A flux turn-on time of 1 s, taken alone, lowers the original intercept by 0.005 nm to 0.428 nm.

The low-energy yields and the sharpness of the layer boundary are uncertain inputs here. At fixed $Y_m$, doubling $Y_s$ doubles the relative bias from 13\% to 27\%. The leakage, mixed depth and residual pressure used above are assumed sizes, not measured properties of Ga$_2$O$_3$. For these sizes, the mixed region moves the intercept by 0.025 nm and residual chlorine at $10^{-8}$ Torr moves it by $-0.027$ nm for single-impact removal (about $-0.020$ nm for a nearly sharp front), both more than the leakage or the flux turn-on does. The graded yield profile used above moves it further still, by $-0.035$ nm. Roughness, changes of yield with angle and preferential loss of oxygen are not included. Correcting a measured intercept by \eqref{eq:recover} is therefore justified when the cover shields the substrate, the yield is nearly uniform, re-formation is slow compared with removal, the flux is steady from the start or depth is plotted against fluence, the initial slope is taken well within one cover time, and the fitted tail begins after the slowest part of the surface has cleared. For single-impact removal under a uniform flux this means many cover times; regions of weak flux or a slowly decaying $\theta(t)$ need longer. The correction also becomes sensitive to slope errors as $Y_s$ approaches $Y_m$: at $Y_s/Y_m=0.8$, an initial slope 5\% too low returns 0.63 nm for a layer of 0.50 nm.
